# Apparent Emissivity of an Opaque Wafer Facing a Diffuse Reflector: a program that tests the result

```python
"""Apparent emissivity of an opaque wafer facing a cold diffuse reflector.

Result under test:  E = eps / (1 - R (1 - eps))
  eps  wafer emissivity at the pyrometer wavelength (hemispherical value)
  R    reflectivity of the diffuse reflector
  E    flux leaving the wafer (emitted + reflected) / blackbody flux
Tests: photon tracing, an integral equation for finite disks, finite
differences, and root finding on Planck's law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

C2 = const.h * const.c / const.k            # second radiation constant, m K


def apparent(eps, R):
    return eps / (1 - R * (1 - eps))


def planck(wavelength, T):
    """Blackbody flux per area and wavelength, W/m^3."""
    return (2 * np.pi * const.h * const.c**2 / wavelength**5
            / np.expm1(C2 / (wavelength * T)))


def reading(wavelength, T, E_true, E_set):
    """Temperature shown by a pyrometer with emissivity setting E_set."""
    y = E_set / E_true * np.expm1(C2 / (wavelength * T))
    return C2 / (wavelength * np.log1p(y))


# ---------- photon tracing, specular wafer with directional emissivity
def eps_dir(mu):
    return 0.1 + 0.5 * mu                   # mu = cosine from the normal


def trace(R, n, seed=7):
    """Return departures, near-normal departures, reflector absorption."""
    rng = np.random.default_rng(seed)
    mu = np.sqrt(rng.random(n))             # diffuse blackbody candidates
    mu = mu[rng.random(n) < eps_dir(mu)]    # those really emitted
    leave = near = absorbed = 0
    while mu.size:
        leave += mu.size
        near += np.count_nonzero(mu > 0.9)
        kept = np.count_nonzero(rng.random(mu.size) < R)
        absorbed += mu.size - kept
        mu = np.sqrt(rng.random(kept))      # diffuse return to the wafer
        mu = mu[rng.random(kept) < 1 - eps_dir(mu)]
    return leave / n, near / (0.19 * n), absorbed / n


R_mc = 0.9
mc_all, mc_near, mc_abs = trace(R_mc, 4_000_000)
eps_h_mc = quad(lambda m: 2 * m * eps_dir(m), 0, 1)[0]
E_h_mc = apparent(eps_h_mc, R_mc)
law_near = quad(lambda m: 2 * m * (eps_dir(m) + (1 - eps_dir(m))
                                   * R_mc * E_h_mc), 0.9, 1)[0] / 0.19
naive_near = quad(lambda m: 2 * m * apparent(eps_dir(m), R_mc),
                  0.9, 1)[0] / 0.19
# tolerances are several statistical standard deviations
assert abs(mc_all - E_h_mc) < 0.004
assert abs(mc_near - law_near) < 0.006
assert abs(mc_near - naive_near) > 0.010
assert abs(mc_abs - (1 - R_mc) * E_h_mc) < 0.001


# ---------- finite coaxial disks, both diffuse
def kernel(r, s, gap):
    """Ring view factor per ds from a point at r to a ring at s."""
    A = gap**2 + r**2 + s**2
    return 2 * gap**2 * s * A / (A**2 - 4 * r**2 * s**2)**1.5


def disk_cavity(radius, gap, eps, R, port, port_open):
    """Return E(r) on the wafer, and the quadrature nodes and weights."""
    panels = int(np.ceil((radius - port) / (gap / 2)))
    edges = np.r_[0, np.linspace(port, radius, panels + 1)]
    x, w = np.polynomial.legendre.leggauss(6)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    r = (mid[:, None] + half[:, None] * x).ravel()
    weight = (half[:, None] * w).ravel()
    K = kernel(r[:, None], r[None, :], gap) * weight
    R_local = np.where((r < port) & port_open, 0.0, R)
    returned = R_local[:, None] * K
    J = np.linalg.solve(np.eye(r.size) - (1 - eps) * K @ returned,
                        np.full(r.size, eps))
    G = returned @ J

    def E_at(position):
        ring = kernel(position, r, gap) * weight
        return eps + (1 - eps) * np.sum(ring * G)
    return E_at, r, weight


# ---------- example inputs: rough values for lamp annealing of silicon
T = 1300.0                  # wafer temperature, K
lam = 0.95e-6               # pyrometer wavelength, m
eps0, R0 = 0.68, 0.95
radius, gap, port = 150.0, 10.0, 1.0        # mm
T_reflector, T_lamp = 400.0, 3000.0         # K
thickness_cm, alpha_hot = 0.0775, 1000.0    # cm, 1/cm (cautiously low)
bandwidth = 20e-9           # m
R_aged = 0.93
rho0 = 1 - eps0
E0 = apparent(eps0, R0)

# explicit succession of reflections
flux, total, partial = eps0, 0.0, []
for trip in range(60):
    total += flux
    partial.append(total)
    flux *= R0
    flux *= rho0
assert abs(total - E0) < 1e-12
for N in range(5):
    assert abs(E0 - partial[N] - E0 * (rho0 * R0)**(N + 1)) < 1e-12

# finite disks: kernel, wide-plate limit, port
E_disk, r_q, w_q = disk_cavity(radius, gap, eps0, R0, port, False)
for p in (0.0, 70.0, 140.0):
    closed = 0.5 * (1 - (p**2 + gap**2 - radius**2) / np.sqrt(
        (p**2 + gap**2 + radius**2)**2 - 4 * radius**2 * p**2))
    assert abs(np.sum(kernel(p, r_q, gap) * w_q) - closed) < 1e-5
E_wide = disk_cavity(4 * radius, gap, eps0, R0, port, False)[0](0.0)
E_centre, E_rim = E_disk(0.0), E_disk(140.0)
assert 0 < 1 - E_wide / E0 < 1e-3
assert 12 < (E0 - E_centre) / (E0 - E_wide) < 22   # inverse square: 16
E_port = disk_cavity(radius, gap, eps0, R0, port, True)[0](0.0)
port_change = E_port / E_centre - 1
port_view = port**2 / (port**2 + gap**2)
assert abs(port_change / (-rho0 * R0 * port_view) - 1) < 0.2

# warm reflector: solve the two flux balances directly
B, B_r = planck(lam, T), planck(lam, T_reflector)
balance = np.array([[1, -rho0], [-R0, 1]])
for b in (0.0, 0.3, 1.0):
    J = np.linalg.solve(balance, [eps0, (1 - R0) * b])[0]
    assert abs(J - (eps0 + rho0 * (1 - R0) * b) / (1 - rho0 * R0)) < 1e-12
assert abs(J - 1) < 1e-12                   # equal temperatures

# sensitivities and pyrometer relation
sens = (1 - R0) / (1 - rho0 * R0)
sens_R = rho0 / (1 - rho0 * R0)
d = 1e-5
num = (np.log(apparent(eps0 * np.exp(d), R0))
       - np.log(apparent(eps0 * np.exp(-d), R0))) / (2 * d)
num_R = (np.log(apparent(eps0, R0 + d))
         - np.log(apparent(eps0, R0 - d))) / (2 * d)
assert abs(num - sens) < 1e-7 and abs(num_R - sens_R) < 1e-7
slope = lam * T**2 / C2                     # K per unit of ln E
for E_true in (0.4, 0.93):
    root = brentq(lambda t: E0 * planck(lam, t) / B - E_true, 900, 1800)
    assert abs(root - reading(lam, T, E_true, E0)) < 1e-6
assert abs((reading(lam, T, 1.001 * E0, E0) - T) / (slope * 1e-3) - 1) < 0.01


def shift(ratio):
    """Reading error in K when the signal is multiplied by ratio."""
    return reading(lam, T, ratio * E0, E0) - T


# smooth dielectric surface with normal emissivity eps0
root_rho = np.sqrt(rho0)
index = (1 + root_rho) / (1 - root_rho)


def eps_fresnel(mu):
    mt = np.sqrt(1 - (1 - mu**2) / index**2)
    rs = ((mu - index * mt) / (mu + index * mt))**2
    rp = ((index * mu - mt) / (index * mu + mt))**2
    return 1 - (rs + rp) / 2


assert abs(eps_fresnel(1.0) - eps0) < 1e-12
eps_h = quad(lambda m: 2 * m * eps_fresnel(m), 0, 1)[0]
E_normal = eps0 + rho0 * R0 * apparent(eps_h, R0)

# lamp light, relative to the wafer's own emission; the lamps count as a
# full blackbody hemisphere at T_lamp, far more than holds the wafer at T
lamp_ratio = planck(lam, T_lamp) / B
through = np.exp(-alpha_hot * thickness_cm) * lamp_ratio / eps0
one_kelvin = planck(lam, T + 1) / B - 1     # signal change for 1 K
t_max = one_kelvin * eps0 / lamp_ratio
alpha_min = -np.log(t_max) / thickness_cm
leak_max = one_kelvin * eps0 / (rho0 * lamp_ratio)
assert abs(shift(1 + t_max * lamp_ratio / eps0) - 1) < 1e-6


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Tracing: R, hemispherical eps", f"{R_mc:.2f}, {eps_h_mc:.4f}")
show("Tracing: E traced, formula", f"{mc_all:.4f}, {E_h_mc:.4f}")
show("Tracing: near-normal E traced, directional law",
     f"{mc_near:.4f}, {law_near:.4f}")
show("Tracing: near-normal E if eps(theta) put in flux formula",
     f"{naive_near:.4f}")
show("Tracing: absorbed by reflector traced, formula",
     f"{mc_abs:.4f}, {(1 - R_mc) * E_h_mc:.4f}")
show("Wafer temperature", f"{T:.0f}", "K")
show("Pyrometer wavelength", f"{lam * 1e6:.2f}", "um")
show("Wafer emissivity eps, reflectivity R", f"{eps0:.2f}, {R0:.2f}")
show("Wafer radius, gap, port radius",
     f"{radius:.0f}, {gap:.0f}, {port:.0f}", "mm")
show("Factor per return trip (1-eps)R", f"{rho0 * R0:.4f}")
for N in range(5):
    show(f"Sum after {N} return trips", f"{partial[N]:.5f}")
show("Apparent emissivity E", f"{E0:.5f}")
show("Net loss / blackbody flux, with reflector", f"{(1 - R0) * E0:.5f}")
show("d ln E / d ln eps", f"{sens:.4f}")
show("d ln E / dR", f"{sens_R:.4f}")
show("c2", f"{C2 * 1e6:.1f}", "um K")
show("Reading slope lam T^2/c2", f"{slope:.2f}", "K per unit ln E")
for e in (0.40, 0.90):
    bare = reading(lam, T, e, eps0) - T
    cav = reading(lam, T, apparent(e, R0), E0) - T
    show(f"Coated wafer eps={e:.2f}: E", f"{apparent(e, R0):.5f}")
    show("  reading error without reflector", f"{bare:+.2f}", "K")
    show("  reading error with reflector", f"{cav:+.2f}", "K")
show("Finite disks: E at centre", f"{E_centre:.5f}")
show("  reading error at centre", f"{shift(E_centre / E0):+.2f}", "K")
show("Finite disks: E 10 mm from rim", f"{E_rim:.5f}")
show("  reading error 10 mm from rim", f"{shift(E_rim / E0):+.2f}", "K")
show("Finite disks, radius x4: E at centre", f"{E_wide:.5f}")
show("Port: relative signal change", f"{100 * port_change:+.3f}", "%")
show("  reading error from port", f"{shift(1 + port_change):+.2f}", "K")
show("Smooth surface: index, hemispherical eps",
     f"{index:.3f}, {eps_h:.4f}")
show("  normal E, reading error in K (wide plates, no port)",
     f"{E_normal:.5f}, {shift(E_normal / E0):+.3f}")
show(f"Reflector at {T_reflector:.0f} K: share of signal",
     f"{rho0 * (1 - R0) * B_r / (eps0 * B):.1e}")
show(f"Reflector aged to R={R_aged:.2f}: reading error",
     f"{shift(apparent(eps0, R_aged) / E0):+.2f}", "K")
show(f"Lamp at {T_lamp:.0f} K / wafer blackbody flux", f"{lamp_ratio:.0f}")
show("Wafer thickness", f"{thickness_cm * 10:.3f}", "mm")
show("Cautiously low absorption coefficient, hot", f"{alpha_hot:.0f}", "1/cm")
show("  transmitted lamp light / wafer emission", f"{through:.1e}")
show("Least absorption coefficient for 1 K error", f"{alpha_min:.0f}", "1/cm")
show("Edge leak / lamp blackbody flux for 1 K error", f"{leak_max:.1e}")
show("Filter bandwidth", f"{bandwidth * 1e9:.0f}", "nm")
show("Coherence length lam^2/bandwidth",
     f"{lam**2 / bandwidth * 1e3:.3f}", "mm")
show("Mean diffuse return-trip time 4 gap/c",
     f"{4 * gap * 1e-3 / const.c * 1e9:.3f}", "ns")
print("OK")
```

Output:

```
Tracing: R, hemispherical eps: 0.90, 0.4333
Tracing: E traced, formula: 0.8838, 0.8844
Tracing: near-normal E traced, directional law: 0.9125, 0.9134
Tracing: near-normal E if eps(theta) put in flux formula: 0.9312
Tracing: absorbed by reflector traced, formula: 0.0885, 0.0884
Wafer temperature: 1300 K
Pyrometer wavelength: 0.95 um
Wafer emissivity eps, reflectivity R: 0.68, 0.95
Wafer radius, gap, port radius: 150, 10, 1 mm
Factor per return trip (1-eps)R: 0.3040
Sum after 0 return trips: 0.68000
Sum after 1 return trips: 0.88672
Sum after 2 return trips: 0.94956
Sum after 3 return trips: 0.96867
Sum after 4 return trips: 0.97447
Apparent emissivity E: 0.97701
Net loss / blackbody flux, with reflector: 0.04885
d ln E / d ln eps: 0.0718
d ln E / dR: 0.4598
c2: 14387.8 um K
Reading slope lam T^2/c2: 111.59 K per unit ln E
Coated wafer eps=0.40: E: 0.93023
  reading error without reflector: -56.63 K
  reading error with reflector: -5.45 K
Coated wafer eps=0.90: E: 0.99448
  reading error without reflector: +32.05 K
  reading error with reflector: +1.98 K
Finite disks: E at centre: 0.97263
  reading error at centre: -0.50 K
Finite disks: E 10 mm from rim: 0.86832
  reading error 10 mm from rim: -13.03 K
Finite disks, radius x4: E at centre: 0.97677
Port: relative signal change: -0.319 %
  reading error from port: -0.36 K
Smooth surface: index, hemispherical eps: 3.605, 0.6665
  normal E, reading error in K (wide plates, no port): 0.97658, -0.049
Reflector at 400 K: share of signal: 9.7e-14
Reflector aged to R=0.93: reading error: -1.02 K
Lamp at 3000 K / wafer blackbody flux: 741
Wafer thickness: 0.775 mm
Cautiously low absorption coefficient, hot: 1000 1/cm
  transmitted lamp light / wafer emission: 2.4e-31
Least absorption coefficient for 1 K error: 151 1/cm
Edge leak / lamp blackbody flux for 1 K error: 2.6e-05
Filter bandwidth: 20 nm
Coherence length lam^2/bandwidth: 0.045 mm
Mean diffuse return-trip time 4 gap/c: 0.133 ns
OK
```
